# A conservative marker-and-segment copper front at a concave corner: verification in Python

```python
"""
Copper front with adsorbed accelerator at a right-angled concave corner.

Result under test: a front made of markers and straight segments, each segment
carrying an accelerator AMOUNT, conserves accelerator through mergers and
converges to a 45-degree facet whose coverage theta_c obeys
    theta_c*(b - sqrt(2)*a) = theta_0*(sqrt(2)*b - a).
theta_0, a : coverage and normal speed of the two walls
theta_c, b : coverage and normal speed of the facet
speed law  : v(theta) = v_bare + gain*theta
gamma      : accelerator molecules per nm^2 at full coverage
Lengths in nm, times in s, amounts in molecules per nm of depth.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- inputs (rough typical values for copper plating) ----------
lattice_nm = 0.361
j_bare, j_full = 1.5, 25.0          # mA/cm^2
gamma = 4.0                         # molecules/nm^2
theta_0 = 0.05
wall = 80.0                         # nm
t_end = 30.0                        # s

atom_volume = lattice_nm**3 / 4     # nm^3, four atoms per cubic cell
# 1 mA/cm^2 = 10 A/m^2 ; 1 m^2 = 1e18 nm^2
speed_per_ma = 10.0 * 1e-18 / (2 * const.e) * atom_volume
v_bare, v_full = j_bare * speed_per_ma, j_full * speed_per_ma
gain = v_full - v_bare


def speed(theta):
    return v_bare + gain * theta


def wave_speed(theta):
    return np.sqrt(theta * speed(theta) * gain)


def cross(u, w):
    return u[..., 0] * w[..., 1] - u[..., 1] * w[..., 0]


def segments(points):
    d = np.diff(points, axis=0)
    length = np.hypot(d[:, 0], d[:, 1])
    tangent = d / length[:, None]
    normal = np.column_stack((-tangent[:, 1], tangent[:, 0]))
    return length, tangent, normal


def swept_area(old, new):
    """Signed area between two fronts, by the shoelace sum."""
    loop = np.vstack((old, new[::-1]))
    return 0.5 * np.sum(cross(loop, np.roll(loop, -1, axis=0)))


def marker_velocity(points, v_seg, c_seg):
    """Marker velocities, segment lengths and wave speeds at inner markers."""
    length, tangent, normal = segments(points)
    n1, n2 = normal[:-1], normal[1:]
    cosine = np.sum(n1 * n2, axis=1)
    turn = np.arctan2(cross(tangent[:-1], tangent[1:]), cosine)
    c_node = np.maximum(c_seg[:-1], c_seg[1:])
    mean_v = ((length[:-1] * v_seg[:-1] + length[1:] * v_seg[1:])
              / (length[:-1] + length[1:]))
    mean_v = mean_v + 0.5 * c_node * turn
    inner = (mean_v / (1 + cosine))[:, None] * (n1 + n2)
    w = np.vstack((v_seg[0] * normal[0], inner, v_seg[-1] * normal[-1]))
    return w, length, c_node


def merge(points, amount, i, carry_amount=True):
    """Remove inner segment i, keeping the copper area."""
    A, B, C, D = points[i - 1:i + 3]
    chord = D - A
    twice_area = cross(B - A, C - A) + cross(C - A, D - A)
    middle = 0.5 * (B + C)
    shift = (cross(middle - A, chord) - twice_area) / np.dot(chord, chord)
    P = middle + shift * np.array([-chord[1], chord[0]])
    new_amount = amount.copy()
    if carry_amount:
        new_amount[i - 1] += 0.5 * amount[i]
        new_amount[i + 1] += 0.5 * amount[i]
    else:   # faulty rule for comparison: neighbours keep their coverage
        new_amount[i - 1] *= np.linalg.norm(P - A) / np.linalg.norm(B - A)
        new_amount[i + 1] *= np.linalg.norm(D - P) / np.linalg.norm(D - C)
    new_points = np.delete(points, i + 1, axis=0)
    new_points[i] = P
    return new_points, np.delete(new_amount, i)


def simulate(n_wall, carry_amount=True):
    ds = wall / n_wall
    s = np.linspace(0.0, wall, n_wall + 1)
    down = np.column_stack((np.zeros(n_wall + 1), s[::-1]))
    right = np.column_stack((s[1:], np.zeros(n_wall)))
    points = np.vstack((down, right))
    start = points.copy()
    amount = np.full(2 * n_wall, gamma * theta_0 * ds)
    total_start = amount.sum()
    shortest = 0.5 * ds
    t, mergers, handed, plated, top = 0.0, 0, 0.0, 0.0, theta_0
    while t < t_end * (1 - 1e-12):
        length = segments(points)[0]
        theta = amount / (gamma * length)
        top = max(top, theta.max())
        v, c = speed(theta), wave_speed(theta)
        w, length, c_node = marker_velocity(points, v, c)
        dt = min(0.25 * shortest / (v.max() + c.max()), t_end - t)
        flow = 0.5 * gamma * c_node * (theta[:-1] - theta[1:]) * dt
        amount[:-1] -= flow
        amount[1:] += flow
        plated += np.sum(v * length) * dt
        points = points + w * dt
        t += dt
        while True:
            length = segments(points)[0]
            i = 1 + int(np.argmin(length[1:-1]))
            if length[i] >= shortest:
                break
            handed += amount[i]
            points, amount = merge(points, amount, i, carry_amount)
            mergers += 1
    return dict(points=points, amount=amount, start=start, top=top,
                total_start=total_start, mergers=mergers, handed=handed,
                plated=plated, ds=ds,
                drift=amount.sum() / total_start - 1)


# ---------- tests of the building blocks ----------
rng = np.random.default_rng(3)
chain = np.column_stack((np.arange(12.0) + 0.3 * rng.random(12),
                         0.8 * rng.random(12)))
v_test = 0.5 + rng.random(11)
w, length, _ = marker_velocity(chain, v_test, np.zeros(11))
h = 1e-3
area_rate = (swept_area(chain, chain + h * w)
             - swept_area(chain, chain - h * w)) / (2 * h)
area_rate_error = abs(area_rate / np.sum(v_test * length) - 1)
assert area_rate_error < 1e-9

corner = np.array([[0, 2.0], [0, 1.0], [0, 0], [1.0, 0], [2.0, 0]])
w, length, _ = marker_velocity(corner, np.full(4, 0.7), np.zeros(4))
shortening = (segments(corner + h * w)[0][1] - length[1]) / h
assert abs(shortening + 0.7) < 1e-9

bent = np.array([[0, 2.0], [0, 0.3], [0, 0], [1.0, 0], [2.0, 0.1]])
merged, merged_amount = merge(bent, np.array([1.0, 0.4, 2.0, 1.5]), 1)
assert abs(swept_area(bent, merged)) < 1e-12
assert abs(merged_amount.sum() - 4.9) < 1e-12


# ---------- facet from the jump conditions ----------
def facet_coverage(theta_w, beta):
    """Numerical root of the jump condition at a kink of angle beta."""
    v_w = speed(theta_w)

    def mismatch(th):
        return (th * (speed(th) * np.cos(beta) - v_w)
                - theta_w * (speed(th) - v_w * np.cos(beta)))
    low = (v_w / np.cos(beta) - v_bare) / gain
    return brentq(mismatch, low, 1.0, xtol=1e-15)


r2 = np.sqrt(2.0)
a = speed(theta_0)
lin = v_bare - r2 * a - r2 * gain * theta_0
free = theta_0 * (a - r2 * v_bare)
root = np.sqrt(lin**2 - 4 * gain * free)
theta_c, theta_other = (-lin + root) / (2 * gain), (-lin - root) / (2 * gain)
b = speed(theta_c)
assert abs(theta_c - facet_coverage(theta_0, np.pi / 4)) < 1e-10
assert b > r2 * a and speed(theta_other) < r2 * a and theta_c < 1

beta = 1e-3
small = facet_coverage(theta_0, beta)
small_kink = (speed(small) - a * np.cos(beta)) / np.sin(beta)
assert abs(small_kink / wave_speed(theta_0) - 1) < 1e-2

kink_on_wall, kink_on_facet = r2 * b - a, b - r2 * a
assert kink_on_wall > wave_speed(theta_0)
assert kink_on_facet < wave_speed(theta_c)
assert kink_on_wall * t_end < 0.9 * wall

facet_length = 2 * kink_on_facet * t_end
facet_amount = 2 * gamma * theta_0 * kink_on_wall * t_end
exact_area = (2 * a * t_end * wall - (a * t_end)**2
              + 0.5 * ((r2 * b - 2 * a) * t_end)**2)


# ---------- simulation against the facet solution ----------
def measure(run):
    p, m = run["points"], run["amount"]
    length, tangent, _ = segments(p)
    mid = 0.5 * (p[:-1] + p[1:])
    core = np.abs(mid[:, 0] - mid[:, 1]) / r2 < 0.25 * facet_length
    coverage = m[core].sum() / (gamma * length[core].sum())
    near = np.argmin(np.abs(mid[:, 0] - mid[:, 1]))
    apex = mid[near].sum() / r2
    angle = np.degrees(np.arctan2(tangent[:, 1], tangent[:, 0]))
    on_facet = m[np.abs(angle + 45) < 22.5].sum()
    gap = np.minimum(np.minimum(mid[:, 0], mid[:, 1]) - a * t_end,
                     mid.sum(axis=1) / r2 - b * t_end)
    shape = np.sum(np.abs(gap) * length) / length.sum()
    return coverage, apex, on_facet, shape, swept_area(run["start"], p)


meshes = (100, 200, 400)
runs = [simulate(n) for n in meshes]
results = [measure(r) for r in runs]
fine, (cov, apex, on_facet, shape, area) = runs[-1], results[-1]
faulty = simulate(200, carry_amount=False)

for r in runs:
    assert r["mergers"] > 20 and abs(r["drift"]) < 1e-11 and r["top"] < 1
assert abs(faulty["drift"]) > 1e-6
assert abs(cov / theta_c - 1) < 0.03
assert abs(apex / (b * t_end) - 1) < 0.02
assert abs(on_facet / facet_amount - 1) < 0.05
assert abs(area / exact_area - 1) < 0.02
assert shape < 0.6 * results[0][3]
copper_excess = [res[4] / r["plated"] - 1 for res, r in zip(results, runs)]
assert abs(copper_excess[-1]) < abs(copper_excess[0])

# ---------- size of neglected effects ----------
ion_conc, ion_diff, layer = 250.0, 5e-10, 50e-6     # mol/m^3, m^2/s, m
faraday = const.e * const.N_A
j_wall, j_facet = a / speed_per_ma, b / speed_per_ma
drop_layer = 10 * j_wall * layer / (2 * faraday * ion_diff) / ion_conc
drop_trench = (10 * j_facet * wall * 1e-9
               / (2 * faraday * ion_diff) / ion_conc)
surface_energy, radius, temperature = 1.5, 10.0, 298.0   # J/m^2, nm, K
cap_volt = (surface_energy * atom_volume * 1e-27
            / (2 * const.e * radius * 1e-9))
cap_speed = np.expm1(0.5 * const.e * cap_volt / (const.k * temperature))
loss_rate = 1e-3                                         # 1/s
lost = -np.expm1(-loss_rate * t_end)
diff_limit = facet_length**2 / t_end
noise = 1 / np.sqrt(100 * facet_amount)

# ---------- report ----------
print(f"Input: current density bare / saturated = {j_bare} / {j_full} mA/cm2")
print(f"Input: lattice constant = {lattice_nm} nm; wall = {wall} nm")
print(f"Input: time = {t_end} s; saturated density = {gamma} per nm2")
print(f"Input: initial coverage = {theta_0}")
print(f"Volume per copper atom = {atom_volume:.5f} nm3")
print(f"Growth speed per mA/cm2 = {speed_per_ma:.4f} nm/s")
print(f"Speed bare / saturated = {v_bare:.4f} / {v_full:.4f} nm/s")
print(f"Speed gain k = {gain:.4f} nm/s")
print(f"Wall speed a = {a:.4f} nm/s")
print(f"Quadratic: {gain:.4f} x^2 + ({lin:.4f}) x + ({free:.5f}) = 0, nm/s")
print(f"Roots: facet coverage = {theta_c:.4f}; rejected = {theta_other:.4f}")
print(f"Facet speed b = {b:.4f} nm/s; sqrt(2)*a = {r2*a:.4f} nm/s")
print(f"Speed at rejected root = {speed(theta_other):.4f} nm/s")
print(f"Kink speed along wall = {kink_on_wall:.4f} nm/s")
print(f"Wave speed on wall = {wave_speed(theta_0):.4f} nm/s")
print(f"Kink speed along facet = {kink_on_facet:.4f} nm/s")
print(f"Wave speed on facet = {wave_speed(theta_c):.4f} nm/s")
print(f"Kink speed at angle {beta} rad = {small_kink:.4f} nm/s")
print(f"Wall length swept, each side = {kink_on_wall*t_end:.2f} nm")
print(f"Formula: facet length = {facet_length:.2f} nm")
print(f"Formula: facet distance from old corner = {b*t_end:.2f} nm")
print(f"Sharp corner without feedback would be at = {r2*a*t_end:.2f} nm")
print(f"Formula: amount on facet = {facet_amount:.3f} per nm depth")
print(f"Formula: copper area = {exact_area:.1f} nm2")
print(f"Relative error of area-rate identity = {area_rate_error:.1e}")
for n, r, res, ex in zip(meshes, runs, results, copper_excess):
    print(f"Mesh {n} per wall, segment {r['ds']:.2f} nm, "
          f"mergers {r['mergers']}:")
    print(f"  coverage {res[0]:.4f}; distance {res[1]:.2f} nm; "
          f"facet amount {res[2]:.3f} per nm")
    print(f"  mean shape error {res[3]:.4f} nm; copper area {res[4]:.1f} nm2")
    print(f"  copper excess {100*ex:.3f} %; "
          f"accelerator drift {r['drift']:.1e} (relative)")
print(f"Coverage shift, last mesh doubling = {cov-results[1][0]:.5f}")
print(f"Total accelerator at start = {fine['total_start']:.3f} per nm depth")
print(f"Total accelerator at end = {fine['amount'].sum():.3f} per nm depth")
print(f"Handed on by mergers, summed = {fine['handed']:.3f} per nm depth")
print(f"Highest coverage met, finest mesh = {fine['top']:.4f}")
print(f"Faulty merger (coverage kept), mesh 200: drift = "
      f"{100*faulty['drift']:.3f} %")
print(f"Current density wall / facet = {j_wall:.2f} / {j_facet:.2f} mA/cm2")
print(f"Cu ion drop over {layer*1e6:.0f} um layer = {100*drop_layer:.1f} %")
print(f"Cu ion drop over {wall:.0f} nm = {100*drop_trench:.3f} %")
print(f"Capillary shift at radius {radius:.0f} nm = {1e3*cap_volt:.2f} mV")
print(f"Speed change from it at fixed exchange current and {temperature:.0f} K = {100*cap_speed:.1f} %")
print(f"Accelerator lost at assumed {loss_rate} per s = {100*lost:.1f} %")
print(f"Diffusivity to spread over whole facet = {diff_limit:.1f} nm2/s")
print(f"Number noise on facet, 100 nm depth = {100*noise:.1f} %")
print("PASS")
```

It prints:

```
Input: current density bare / saturated = 1.5 / 25.0 mA/cm2
Input: lattice constant = 0.361 nm; wall = 80.0 nm
Input: time = 30.0 s; saturated density = 4.0 per nm2
Input: initial coverage = 0.05
Volume per copper atom = 0.01176 nm3
Growth speed per mA/cm2 = 0.3670 nm/s
Speed bare / saturated = 0.5506 / 9.1762 nm/s
Speed gain k = 8.6256 nm/s
Wall speed a = 0.9818 nm/s
Quadratic: 8.6256 x^2 + (-1.4479) x + (0.01016) = 0, nm/s
Roots: facet coverage = 0.1605; rejected = 0.0073
Facet speed b = 1.9352 nm/s; sqrt(2)*a = 1.3885 nm/s
Speed at rejected root = 0.6139 nm/s
Kink speed along wall = 1.7549 nm/s
Wave speed on wall = 0.6507 nm/s
Kink speed along facet = 0.5466 nm/s
Wave speed on facet = 1.6369 nm/s
Kink speed at angle 0.001 rad = 0.6516 nm/s
Wall length swept, each side = 52.65 nm
Formula: facet length = 32.80 nm
Formula: facet distance from old corner = 58.05 nm
Sharp corner without feedback would be at = 41.66 nm
Formula: amount on facet = 21.059 per nm depth
Formula: copper area = 4114.2 nm2
Relative error of area-rate identity = 2.4e-14
Mesh 100 per wall, segment 0.80 nm, mergers 66:
  coverage 0.1605; distance 58.34 nm; facet amount 21.035 per nm
  mean shape error 0.1114 nm; copper area 4123.9 nm2
  copper excess 0.400 %; accelerator drift -2.2e-16 (relative)
Mesh 200 per wall, segment 0.40 nm, mergers 132:
  coverage 0.1605; distance 58.20 nm; facet amount 21.086 per nm
  mean shape error 0.0546 nm; copper area 4119.0 nm2
  copper excess 0.200 %; accelerator drift -2.2e-16 (relative)
Mesh 400 per wall, segment 0.20 nm, mergers 264:
  coverage 0.1605; distance 58.13 nm; facet amount 21.110 per nm
  mean shape error 0.0270 nm; copper area 4116.5 nm2
  copper excess 0.100 %; accelerator drift -2.2e-16 (relative)
Coverage shift, last mesh doubling = -0.00000
Total accelerator at start = 32.000 per nm depth
Total accelerator at end = 32.000 per nm depth
Handed on by mergers, summed = 14.189 per nm depth
Highest coverage met, finest mesh = 0.1682
Faulty merger (coverage kept), mesh 200: drift = -3.858 %
Current density wall / facet = 2.68 / 5.27 mA/cm2
Cu ion drop over 50 um layer = 5.5 %
Cu ion drop over 80 nm = 0.017 %
Capillary shift at radius 10 nm = 5.51 mV
Speed change from it at fixed exchange current and 298 K = 11.3 %
Accelerator lost at assumed 0.001 per s = 3.0 %
Diffusivity to spread over whole facet = 35.9 nm2/s
Number noise on facet, 100 nm depth = 2.2 %
PASS
```
